\section{What the residual formula prevents}

A Lanczos run produces approximate eigenvalues at every step, and the code must decide when one of them is good enough. Watching the change from step to step is not a safe test. Take
\begin{equation}
A=\begin{pmatrix}0&\varepsilon&0\\ \varepsilon&0&1\\ 0&1&0\end{pmatrix},\qquad 0<\varepsilon\ll1,
\end{equation}
and start on the first basis vector. The Lanczos matrices are then the leading blocks of $A$, and the lowest approximate eigenvalue is $0$, $-\varepsilon$ and $-\sqrt{1+\varepsilon^2}$ at steps one, two and three. Between the first two steps it moves by only $\varepsilon$, and a code that stops there misses the lowest eigenvalue by about one.

The residual $Ay-\theta y$ of an approximate eigenpair $(\theta,y)$ does give a bound, namely on the distance from $\theta$ to the nearest eigenvalue of $A$. Computed directly, however, it requires the long vector $y$, assembled from all stored Lanczos vectors, and a further product with $A$, for each pair and at each check. The formula derived here replaces this work by one multiplication of two numbers that the small eigenvalue problem already supplies. In the example it gives $1/\sqrt2$ at step two, so the pair that the step-to-step test accepts is rejected. At step one it gives $\varepsilon$. This is a correct statement, because $0$ is an eigenvalue of $A$, but it is not the lowest one, and a code that stopped there would also miss the lowest eigenvalue. The residual shows that some eigenvalue lies near $\theta$. It does not show that this eigenvalue is the wanted one.

\section{Statement and conventions}

Let $A$ be an $n\times n$ Hermitian matrix and $q_1$ a vector of unit norm. The dagger denotes the conjugate transpose, and all norms of vectors are Euclidean. With $\beta_0q_0=0$, step $j$ of the Lanczos method computes
\begin{align}
\alpha_j&=q_j^\dagger Aq_j, \label{eq:alpha}\\
w_j&=Aq_j-\beta_{j-1}q_{j-1}-\alpha_jq_j, \label{eq:w}\\
\beta_j&=\|w_j\|,\qquad q_{j+1}=w_j/\beta_j\quad\text{if }\beta_j>0. \label{eq:beta}
\end{align}
Thus $\beta_j$ couples $q_j$ to $q_{j+1}$. The numbers $\alpha_j$ are real because $A$ is Hermitian, and the $\beta_j$ are real and non-negative because they are norms.

Suppose that $k$ steps have been carried out in exact arithmetic, with $\beta_1,\dots,\beta_{k-1}>0$. Collect the vectors in $Q_k=[q_1,\dots,q_k]$, and let $T_k$ be the real symmetric tridiagonal matrix with diagonal $\alpha_1,\dots,\alpha_k$ and off-diagonal $\beta_1,\dots,\beta_{k-1}$. For an eigenpair of this small matrix,
\begin{equation}
T_ks=\theta s,\qquad \|s\|=1, \label{eq:small}
\end{equation}
the number $\theta$ is called a Ritz value and $y=Q_ks$ a Ritz vector. The claim is
\begin{equation}
\boxed{\;\|Ay-\theta y\|=\beta_k|s_k|,\qquad \|y\|=1,\;} \label{eq:main}
\end{equation}
where $s_k$ is the last component of $s$.

The number $\beta_k$ is not an entry of $T_k$. It is the norm left over at the end of step $k$, and would enter the matrix at the next step. In a program with arrays indexed from zero, $\beta_k$ is \texttt{beta[k-1]}, while $T_k$ uses \texttt{beta[0]} to \texttt{beta[k-2]}.

\section{Derivation}

\subsection{The Lanczos vectors are orthonormal}

The proof is by induction. Assume that $q_1,\dots,q_j$ are orthonormal, which holds for $j=1$. We show that $w_j$ is orthogonal to all of them. Solving \eqref{eq:w} for the product with $A$, at any step $i<j$, gives
\begin{equation}
Aq_i=\beta_{i-1}q_{i-1}+\alpha_iq_i+\beta_iq_{i+1}. \label{eq:three}
\end{equation}
There are three cases.

For the overlap with $q_j$, the definition of $\alpha_j$ gives
\begin{equation}
q_j^\dagger w_j=\alpha_j-\beta_{j-1}q_j^\dagger q_{j-1}-\alpha_j=0.
\end{equation}

For the overlap with $q_{j-1}$, use $q_{j-1}^\dagger Aq_j=(Aq_{j-1})^\dagger q_j$, which is where Hermiticity enters. Equation \eqref{eq:three} with $i=j-1$ shows that this number is $\beta_{j-1}$, since only the term in $q_j$ survives. Hence
\begin{equation}
q_{j-1}^\dagger w_j=\beta_{j-1}-\beta_{j-1}-0=0.
\end{equation}

For $i<j-1$, the two subtracted terms in \eqref{eq:w} are orthogonal to $q_i$, so
\begin{equation}
q_i^\dagger w_j=q_i^\dagger Aq_j=(Aq_i)^\dagger q_j=0.
\end{equation}
The last equality holds because \eqref{eq:three} contains no vector with an index above $i+1\le j-1$.

If $\beta_j>0$, dividing $w_j$ by its norm gives a unit vector orthogonal to its predecessors, and the induction continues. After step $k$ we therefore have
\begin{equation}
Q_k^\dagger Q_k=I,\qquad Q_k^\dagger w_k=0. \label{eq:orth}
\end{equation}
The second relation also holds when $w_k=0$.

\subsection{The matrix relation}

Equation \eqref{eq:three} holds for $i=1,\dots,k-1$. Its coefficients are the entries of column $i$ of $T_k$, so the right-hand side is column $i$ of $Q_kT_k$. For the last column, \eqref{eq:w} gives
\begin{equation}
Aq_k=\beta_{k-1}q_{k-1}+\alpha_kq_k+w_k.
\end{equation}
The first two terms form column $k$ of $Q_kT_k$, and $w_k$ remains. Let $e_k$ be the last unit vector of length $k$. All columns together read
\begin{equation}
AQ_k=Q_kT_k+w_ke_k^{T}. \label{eq:matrix}
\end{equation}
Multiplying by $Q_k^\dagger$ from the left and using \eqref{eq:orth} gives $Q_k^\dagger AQ_k=T_k$. The small matrix is thus the projection of $A$ onto the space spanned by the Lanczos vectors.

\subsection{The residual}

Apply \eqref{eq:matrix} to $s$ and subtract $\theta y=\theta Q_ks$:
\begin{align}
Ay-\theta y&=AQ_ks-\theta Q_ks\nonumber\\
&=Q_kT_ks+w_k(e_k^Ts)-\theta Q_ks\nonumber\\
&=Q_k(T_ks-\theta s)+s_kw_k\nonumber\\
&=s_kw_k. \label{eq:vector}
\end{align}
The last step uses \eqref{eq:small}. Taking norms, with $\|w_k\|=\beta_k$, gives $\|Ay-\theta y\|=\beta_k|s_k|$. The norm of the Ritz vector follows from \eqref{eq:orth}: $\|y\|^2=s^\dagger Q_k^\dagger Q_ks=s^\dagger s=1$. This proves \eqref{eq:main}.

If the small eigensolver returns a vector that is not normalized, $|s_k|$ must be replaced by $|s_k|/\|s\|$. The sign or phase of $s$ has no effect.

\subsection{What the two factors mean}

The matrix $T_k$ describes a chain of $k$ sites with site energies $\alpha_j$ and couplings $\beta_j$. The full problem continues beyond site $k$ through the coupling $\beta_k$, which the small problem cuts. The residual is the amplitude at the end of the chain times the coupling that was cut. A state that has decayed before it reaches the end is barely affected by the cut.

If $A$ is a Hamiltonian, the squared residual is also an energy variance. Since $\theta=s^\dagger T_ks=y^\dagger Ay$,
\begin{equation}
\|Ay-\theta y\|^2=y^\dagger A^2y-2\theta\,y^\dagger Ay+\theta^2=y^\dagger A^2y-\theta^2. \label{eq:variance}
\end{equation}
For $k=1$ we have $s_1=1$ and $\theta=\alpha_1$, so $\beta_1$ is the energy spread of the start vector.

\section{Consequences for a stopping test}

\subsection{When the residual vanishes}

While $\beta_1,\dots,\beta_{k-1}$ are positive, $s_k$ cannot be zero. Suppose it were. The last row of $T_ks=\theta s$ is $\beta_{k-1}s_{k-1}+\alpha_ks_k=\theta s_k$, so $s_{k-1}=0$. Row $j$,
\begin{equation}
\beta_{j-1}s_{j-1}+\alpha_js_j+\beta_js_{j+1}=\theta s_j,
\end{equation}
then gives $s_{j-1}=0$ for $j=k-1,k-2,\dots,2$. All components would vanish, which an eigenvector does not allow. In exact arithmetic a residual is therefore zero if and only if $\beta_k=0$, and then all $k$ residuals are zero together. The iteration must stop there, because $q_{k+1}$ is undefined.

\subsection{All residuals at one step}

Equation \eqref{eq:vector} shows that all residual vectors at step $k$ are multiples of the same vector $w_k$. Their sizes obey a sum rule. Let $s^{(1)},\dots,s^{(k)}$ be orthonormal eigenvectors of $T_k$, placed as columns in a matrix. This square matrix is unitary, so its last row has unit norm, and
\begin{equation}
\sum_{i=1}^k\|Ay^{(i)}-\theta_iy^{(i)}\|^2=\beta_k^2\sum_{i=1}^k|s_k^{(i)}|^2=\beta_k^2. \label{eq:sum}
\end{equation}
At least one residual is no smaller than $\beta_k/\sqrt k$. A value of $\beta_k$ that stays large does not prevent selected pairs from converging, but it does prevent all of them from converging at once. The test must be made pair by pair.

\subsection{A bound on the eigenvalue error}

Expand $y=\sum_ic_iu_i$ in orthonormal eigenvectors of $A$, with $Au_i=\lambda_iu_i$ and $\sum_i|c_i|^2=1$. Then
\begin{equation}
\|Ay-\theta y\|^2=\sum_i|c_i|^2(\lambda_i-\theta)^2\ge\min_i(\lambda_i-\theta)^2,
\end{equation}
and therefore
\begin{equation}
\min_i|\lambda_i-\theta|\le\beta_k|s_k|. \label{eq:inclusion}
\end{equation}
There is an eigenvalue of $A$ within this distance of $\theta$. The bound does not say which one it is, nor that no other eigenvalue has been missed.

\subsection{A sharper bound for the lowest eigenvalue}

Order the eigenvalues as $\lambda_1<\lambda_2\le\dots$ and write $r=\beta_k|s_k|$. Because $\theta=y^\dagger Ay$ is an average of eigenvalues with weights $|c_i|^2$, we have $\theta\ge\lambda_1$. Assume further that $\theta<\lambda_2$. The product $(\lambda_i-\lambda_1)(\lambda_i-\lambda_2)$ is non-negative for every $i$, since no eigenvalue lies between $\lambda_1$ and $\lambda_2$. Averaging it with the weights $|c_i|^2$ and inserting $y^\dagger A^2y=\theta^2+r^2$ from \eqref{eq:variance} gives
\begin{align}
0&\le\theta^2+r^2-(\lambda_1+\lambda_2)\theta+\lambda_1\lambda_2\nonumber\\
&=r^2+(\theta-\lambda_1)(\theta-\lambda_2).
\end{align}
Since $\lambda_2-\theta>0$, this can be rearranged to
\begin{equation}
0\le\theta-\lambda_1\le\frac{r^2}{\lambda_2-\theta}. \label{eq:quadratic}
\end{equation}
The error of the eigenvalue is of second order in the residual as long as the gap is not small. The eigenvector is less accurate. Keeping only the terms with $i\ge2$ in the expansion of $r^2$ gives $r^2\ge(1-|c_1|^2)(\lambda_2-\theta)^2$, so
\begin{equation}
\sqrt{1-|c_1|^2}\le\frac{r}{\lambda_2-\theta}. \label{eq:angle}
\end{equation}
The left side is the norm of the part of $y$ outside the wanted eigenvector, and its bound is of first order in $r$. A tolerance should therefore be set according to whether energies or vectors are needed.

In practice $\lambda_2$ is unknown. A number $\mu$ with $\theta<\mu\le\lambda_2$ may replace it in both bounds, by the same arguments. The second Ritz value is not such a number in general: by the min--max principle it lies at or above $\lambda_2$. Inserting it gives an estimate, not a guaranteed bound.

\section{Worked examples}

\subsection{Three sites by hand}

Consider an open chain of three sites with hopping amplitude $t$, so that neighbouring sites are coupled by $-t$. Energies are in units of $t$, and $e_1,e_2,e_3$ now denote the site vectors. The eigenvalues are $0$ and $\pm\sqrt2$.

Start on an end site, $q_1=e_1$. Then $\alpha_1=0$ and $w_1=Ae_1=-e_2$, so $\beta_1=1$ and $q_2=-e_2$. Next, $Aq_2=e_1+e_3$ and $\alpha_2=0$. Subtracting $\beta_1q_1=e_1$ leaves $w_2=e_3$ and $\beta_2=1$. The small matrix has zero diagonal and off-diagonal $1$. Its lower eigenpair is $\theta=-1$, $s=(1,-1)^T/\sqrt2$, and the formula gives
\begin{equation}
\beta_2|s_2|=1\times0.7071=0.7071.
\end{equation}
As a direct check, $y=(q_1-q_2)/\sqrt2=(e_1+e_2)/\sqrt2$, and
\begin{equation}
Ay+y=\frac{-e_2-e_1-e_3+e_1+e_2}{\sqrt2}=-\frac{e_3}{\sqrt2}.
\end{equation}
This equals $s_2w_2$, including the sign. The nearest eigenvalue, $-1.4142$, is $0.4142$ away, within the bound \eqref{eq:inclusion}.

Now start on the middle site, $q_1=e_2$. Then $w_1=-(e_1+e_3)$, $\beta_1=\sqrt2$ and $q_2=-(e_1+e_3)/\sqrt2$. The product $Aq_2=\sqrt2\,e_2$ is cancelled by $\beta_1q_1$, so $\beta_2=0$. Both Ritz values, $\pm\sqrt2$, are exact and both residuals vanish, although $|s_2|=0.7071$. The eigenvalue $0$ is missed: its eigenvector $(e_1-e_3)/\sqrt2$ is orthogonal to $q_1$ and to $q_2$. Zero residuals certify the pairs that were found, not the completeness of the list.

\subsection{A ring of forty sites}

The second example is a particle on a ring with sites $j=0,\dots,39$ and
\begin{equation}
A_{j+1,j}=-t\,e^{i\varphi},\qquad A_{jj}=t\left[1-\cos\frac{2\pi j}{40}\right],\qquad \varphi=0.3,
\end{equation}
where $j+1$ is taken modulo 40 and $A_{j,j+1}=A_{j+1,j}^*$. The matrix is complex, while $T_k$ is real. The start vector is uniform over the sites. Full diagonalization gives $\lambda_1=-1.891233\,t$ and $\lambda_2=-1.678280\,t$. For the lowest Ritz pair, with energies in units of $t$:

\begin{center}
\begin{tabular}{ccccc}
$k$ & $\beta_k$ & $|s_k|$ & $\beta_k|s_k|$ & $\theta-\lambda_1$\\
6 & 0.6771 & $1.735\times10^{-1}$ & $1.175\times10^{-1}$ & $1.54\times10^{-2}$\\
12 & 1.1337 & $3.380\times10^{-3}$ & $3.832\times10^{-3}$ & $1.18\times10^{-5}$\\
18 & 1.2708 & $1.327\times10^{-5}$ & $1.687\times10^{-5}$ & $1.30\times10^{-10}$\\
24 & 0.9872 & $1.018\times10^{-7}$ & $1.005\times10^{-7}$ & $2.59\times10^{-15}$
\end{tabular}
\end{center}

The residuals computed from the explicitly formed Ritz vectors agree with the fourth column. The coupling $\beta_k$ remains of order one, and the convergence comes from the decay of $|s_k|$. Monitoring $\beta_k$ alone would give no sign of it.

At $k=12$ the Ritz value is $\theta=-1.891221\,t$, so $\lambda_2-\theta=0.212941\,t$. The bound \eqref{eq:quadratic} becomes
\begin{equation}
\theta-\lambda_1\le\frac{(3.832\times10^{-3})^2}{0.212941}\,t=6.90\times10^{-5}\,t,
\end{equation}
about six times the actual error. The linear bound \eqref{eq:inclusion} is more than three hundred times the actual error. For the vector, \eqref{eq:angle} gives $\sqrt{1-|c_1|^2}\le3.832\times10^{-3}/0.212941=0.018$.

Other pairs at $k=24$ are at very different stages. The second has a residual of $2.3\times10^{-6}\,t$, the thirteenth $0.232\,t$, and the highest $0.226\,t$. The upper end of the spectrum is thus far from converged when the lower end is known very accurately. The sum rule requires at least one residual no smaller than $0.9872\,t/\sqrt{24}=0.2015\,t$, and the thirteenth pair satisfies this.

\section{Use in a program, and limits}

After step $k$, compute the wanted eigenpairs of $T_k$ with normalized vectors, multiply each $|s_k|$ by $\beta_k$, and compare with the tolerance. Form $y=Q_ks$ only for accepted pairs. The tolerance carries the units of $A$.

\subsection{An inexact small eigenvector}

Let $\hat s$ be a unit vector that satisfies \eqref{eq:small} only approximately, with a number $\hat\theta$. The third line of \eqref{eq:vector} still holds. Its two terms are orthogonal by \eqref{eq:orth}, so for $\hat y=Q_k\hat s$
\begin{equation}
\|A\hat y-\hat\theta\hat y\|^2=\|T_k\hat s-\hat\theta\hat s\|^2+\beta_k^2|\hat s_k|^2.
\end{equation}
The error of the small problem sets a floor. A value of $\beta_k|\hat s_k|$ below that floor does not represent the true residual.

\subsection{Rounding in the long vectors}

In floating-point arithmetic \eqref{eq:matrix} acquires an error matrix $F_k$, and the columns of $Q_k$ can lose their orthogonality. With $s$ an eigenvector of the computed $T_k$, the residual becomes $s_kw_k+F_ks$, and $\|y\|$ need not be one. For the normalized vector $y/\|y\|$ the residual norm is at most
\begin{equation}
\frac{\|w_k\|\,|s_k|+\|F_ks\|}{\|y\|}.
\end{equation}
The formula remains useful while $\|y\|$ is close to one and $\beta_k|s_k|$ is well above the rounding error. For an accepted pair, both can be checked once by forming $y$ and its residual. The numerical check of this appendix imitates exact arithmetic with 60-digit numbers; on the ring, the largest entry of $Q_k^\dagger Q_k-I$ at $k=24$ has modulus about $1.3\times10^{-56}$.

\subsection{Lanczos with an inverted operator}

If Lanczos is applied to $B=(A-\sigma I)^{-1}$, with real $\sigma$ that is not an eigenvalue of $A$, the formula gives the residual for $B$, not for $A$. Let $\nu\ne0$ be the Ritz value of $B$, so that $By-\nu y=s_kw_k$. Multiplying by $A-\sigma I$ gives
\begin{equation}
y-\nu(A-\sigma I)y=s_k(A-\sigma I)w_k.
\end{equation}
Dividing by $-\nu$ and taking norms,
\begin{equation}
\left\|Ay-\left(\sigma+\frac1\nu\right)y\right\|=\frac{|s_k|}{|\nu|}\,\|(A-\sigma I)w_k\|.
\end{equation}
One product of $A$ with $w_k$ serves all pairs at that step, and the Ritz vectors are again not needed.

\section*{What the check program prints}
The Python program itself is not reproduced here. It printed:
\begin{verbatim}
THREE-SITE CHAIN, energies in t
eigenvalues: -1.414214 0.000000 1.414214
start on end site, k = 2: alpha_1 = 0.000000, alpha_2 = 0.000000
  beta_1 = 1.000000, beta_2 = 1.000000
  theta = -1.000000, |s_2| = 0.707107, beta_2|s_2| = 0.707107, direct = 0.707107, distance = 0.414214
  theta = 1.000000, |s_2| = 0.707107, beta_2|s_2| = 0.707107, direct = 0.707107, distance = 0.414214
start on middle site, k = 2: alpha_1 = 0.000000, alpha_2 = 0.000000
  beta_1 = 1.414214, beta_2 = 0.000000
  theta = -1.414214, |s_2| = 0.707107, beta_2|s_2| = 0.000000, direct = 0.000000, distance = 0.000000
  theta = 1.414214, |s_2| = 0.707107, beta_2|s_2| = 0.000000, direct = 0.000000, distance = 0.000000
RING, energies in t
sites = 40, phase per bond = 0.3 rad
lambda_1 = -1.8912331748, lambda_2 = -1.6782801763
largest error of Q^dagger Q at k = 24: 1.3e-56
largest error of Q^dagger H Q - T: 2.4e-56 t
Lowest Ritz pair:
k = 6: theta = -1.8758807466, beta_k = 0.677111, |s_k| = 1.734918e-01
  beta_k|s_k| = 1.174731e-01, direct = 1.174731e-01
  theta - lambda_1 = 1.535e-02, quadratic bound = 6.984e-02
k = 12: theta = -1.8912213374, beta_k = 1.133705, |s_k| = 3.380255e-03
  beta_k|s_k| = 3.832211e-03, direct = 3.832211e-03
  theta - lambda_1 = 1.184e-05, quadratic bound = 6.897e-05
k = 18: theta = -1.8912331747, beta_k = 1.270805, |s_k| = 1.327114e-05
  beta_k|s_k| = 1.686503e-05, direct = 1.686503e-05
  theta - lambda_1 = 1.300e-10, quadratic bound = 1.336e-09
k = 24: theta = -1.8912331748, beta_k = 0.987150, |s_k| = 1.017908e-07
  beta_k|s_k| = 1.004828e-07, direct = 1.004828e-07
  theta - lambda_1 = 2.586e-15, quadratic bound = 4.741e-14
Selected Ritz pairs at k = 24:
  pair 1: theta = -1.89123317, beta_k|s_k| = 1.005e-07, nearest eigenvalue at 2.586e-15
  pair 2: theta = -1.67828018, beta_k|s_k| = 2.315e-06, nearest eigenvalue at 1.484e-12
  pair 3: theta = -1.47445390, beta_k|s_k| = 8.369e-05, nearest eigenvalue at 2.128e-09
  pair 4: theta = -1.27970184, beta_k|s_k| = 4.868e-04, nearest eigenvalue at 8.128e-08
  pair 13: theta = 0.16738151, beta_k|s_k| = 2.323e-01, nearest eigenvalue at 1.088e-02
  pair 24: theta = 3.73276463, beta_k|s_k| = 2.261e-01, nearest eigenvalue at 5.448e-02
root of summed squared direct residuals = 0.987150
PASS
\end{verbatim}
